# Why the Avrami peak under constant heating sits near 63 percent: a program that tests the result

```python
"""
Result under test: for X = 1 - exp(-theta**n), theta = integral of k dt,
k = k0 exp(-E/(kB T)), heated at constant rate beta, the peak of dX/dt has
  X_peak = 1 - exp(-1 + (1 - g)/n),  g = x exp(x) E2(x),  x = E/(kB T_peak),
which tends to 1 - 1/e for large x, with leading correction -2/(e n x).
X: transformed fraction; n: Avrami exponent; E: activation energy (eV);
k0: effective rate prefactor (1/s); E2: exponential integral of order two.
Direct peaks come from numerical integration and differentiation of X(T).
"""
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid, quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expn, lambertw

KB = constants.k / constants.e          # eV/K
LIMIT = 1 - np.exp(-1)
E, K0, BETA = 2.3, 2e25, 10 / 60        # eV, 1/s, K/s
STEP = 0.01                             # K
T = np.arange(60, 900, STEP)


def g_function(x):
    return x * np.exp(x) * expn(2, x)


def cumulative(values, grid):
    return cumulative_trapezoid(values, grid, initial=0)


def find_peak(grid, fraction):
    """Position of steepest rise, fraction there, and the whole rate curve."""
    rate = np.gradient(fraction, grid)
    i = int(np.argmax(rate))
    a, b, c = rate[i - 1:i + 2]
    position = grid[i] + 0.5 * (a - c) / (a - 2*b + c) * (grid[1] - grid[0])
    return position, np.interp(position, grid, fraction), rate


def theta_closed(temp):
    x = E / (KB * temp)
    return K0 * E / (BETA * KB) * expn(2, x) / x


def peak_from_condition(n):
    def condition(temp):
        return n*theta_closed(temp)**n - (n - 1) - g_function(E/(KB*temp))
    temp = brentq(condition, 250, 800, xtol=1e-10)
    return temp, -np.expm1(-theta_closed(temp)**n)


# The function g from its definition theta k'/k^2, and its bounds
for x in (5, 10, 20, 60, 100):
    g_direct = x * quad(lambda s: np.exp(x - x/s), 0, 1,
                        epsabs=1e-13, epsrel=1e-11, limit=200)[0]
    assert abs(g_direct - g_function(x)) < 1e-8
    assert 2/x - 6/x**2 <= 1 - g_direct <= 2/x

print(f"E = {E} eV, k0 = {K0:.1e} 1/s, beta = {BETA*60:.0f} K/min")
print(f"Limit 1 - 1/e = {LIMIT:.5f}")

# Worked example: direct peak against the derived condition
theta = cumulative(K0 * np.exp(-E / (KB * T)), T) / BETA
z_low = -lambertw(-0.5 / np.e, 0).real
z_high = -lambertw(-0.5 / np.e, -1).real
width_constant = np.log(z_high / z_low)
print(f"Half-height width constant = {width_constant:.4f}")
peaks = {}
for n in (1, 1.5, 2, 3, 4):
    fraction = -np.expm1(-theta**n)
    Tp, Xp, rate = find_peak(T, fraction)
    T_formula, X_formula = peak_from_condition(n)
    x = E / (KB * Tp)
    X_leading = LIMIT - 2 / (np.e * n * x)
    width = np.count_nonzero(rate > rate.max() / 2) * STEP
    width_formula = width_constant * Tp / (n * x)
    assert abs(Tp - T_formula) < 5e-3
    assert abs(Xp - X_formula) < 1e-5
    assert abs(Xp - (1 - np.exp(-1 + (1 - g_function(x))/n))) < 2e-5
    assert Xp < LIMIT and abs(Xp - X_leading) < 4 / (n * x**2)
    assert abs(width / width_formula - 1) < 0.06
    visible = rate[rate > 1e-5 * rate.max()]
    signs = np.sign(np.diff(visible))
    assert np.count_nonzero(np.diff(signs)) == 1
    peaks[n] = (Tp, Xp, x)
    print(f"n={n}: T_peak={Tp:.2f} K ({Tp-273.15:.2f} C), x={x:.2f}, "
          f"1-g={1-g_function(x):.5f}")
    print(f"   X_peak direct={Xp:.5f}, leading formula={X_leading:.5f}; "
          f"width direct={width:.2f} K, formula={width_formula:.2f} K")

# Isothermal contrast
time = np.arange(0, 4, 1e-4)
for n in (1.5, 2, 3, 4):
    X_iso = find_peak(time, -np.expm1(-time**n))[1]
    assert abs(X_iso - (1 - np.exp(-1 + 1/n))) < 1e-5
    print(f"Isothermal peak, n={n}: X = {X_iso:.4f}")

# Approach to the limit with rising activation energy
T_ref, n = 430.0, 2
for energy in (0.5, 1.0, 2.0, 4.0):
    x_ref = energy / (KB * T_ref)
    rate_per_K = x_ref / T_ref * np.exp(x_ref - energy / (KB * T))
    Tp, Xp, _ = find_peak(T, -np.expm1(-cumulative(rate_per_K, T)**n))
    x = energy / (KB * Tp)
    ratio = (LIMIT - Xp) / (2 / (np.e * n * x))
    assert abs(ratio - 1) < 4 / x
    print(f"Sweep n=2, E={energy} eV: x={x:.2f}, X_peak={Xp:.5f}, "
          f"deficit/leading term={ratio:.3f}")

# Neglected effects for the example's own numbers
n = 3
Tp3, Xp3, x3 = peaks[n]
slope = x3 / Tp3                        # d ln k / dT, 1/K
early = theta_closed(300.0) / theta_closed(Tp3)
assert early < 1e-6
print(f"n=3: d ln k/dT at peak = {slope:.4f} 1/K")
print(f"theta(300 K)/theta(T_peak) = {early:.1e}")


def recorded_peak(lag, adiabatic_rise):
    """First-order thermal lag (s) with self-heating (rise in K), n = 3."""
    start = 350.0

    def conversion_rate(t, state):
        temp = start + BETA*t + adiabatic_rise * lag * state[1]
        k = K0 * np.exp(-E / (KB * temp))
        return k, n * k * state[0]**(n - 1) * np.exp(-state[0]**n)

    def derivatives(t, state):
        k, r = conversion_rate(t, state)
        return [k, (r - state[1]) / lag, state[1]]

    def signal_maximum(t, state):
        return conversion_rate(t, state)[1] - state[1]

    signal_maximum.direction = -1
    run = solve_ivp(derivatives, (0, 120 / BETA),
                    [theta_closed(start), 0, 0], method="LSODA",
                    events=signal_maximum, max_step=2.0,
                    rtol=1e-10, atol=1e-13)
    assert run.success
    states = run.y_events[0]
    th, signal, area = states[np.argmax(states[:, 1])]
    true_fraction = -np.expm1(-th**n)
    assert abs(true_fraction - area - lag * signal) < 1e-6
    return true_fraction, area, adiabatic_rise * lag * signal


LAG, RISE = 2.0, 1.5                    # s, K
true2, area2, _ = recorded_peak(LAG, 0.0)
true1, area1, _ = recorded_peak(LAG / 2, 0.0)
true_h, area_h, excess = recorded_peak(LAG, RISE)
assert 1.6 < (true2 - Xp3) / (true1 - Xp3) < 2.4
assert 3.4 < (area2 - Xp3) / (area1 - Xp3) < 4.7
print(f"Lag {LAG/2} s: true X = {true1:.4f}, partial area = {area1:.4f}")
print(f"Lag {LAG} s: true X = {true2:.4f}, partial area = {area2:.4f}")
print(f"Lag {LAG} s + adiabatic rise {RISE} K: true X = {true_h:.4f}, "
      f"area = {area_h:.4f}, excess T = {excess:.3f} K")

# Nucleation and growth with equal, then unequal, activation energies
Tp4, Xp4, _ = peaks[4]
k_ref = K0 * np.exp(-E / (KB * Tp4)) / BETA      # 1/K


def extended_volume(E_nucleation, E_growth):
    inverse = (1 / T - 1 / Tp4) / KB
    growth = k_ref * np.exp(-E_growth * inverse)
    moment = cumulative(4 * k_ref * np.exp(-E_nucleation * inverse), T)
    for power in (1, 2, 3):
        moment = cumulative(power * growth * moment, T)
    return moment


equal = extended_volume(E, E)
near = np.abs(T - Tp4) < 20
assert np.max(np.abs(equal[near] / theta[near]**4 - 1)) < 1e-4
E_N, E_G = 3.2, 2.0
assert abs((E_N + 3 * E_G) / 4 - E) < 1e-12
T_mixed, X_mixed, _ = find_peak(T, -np.expm1(-extended_volume(E_N, E_G)))
assert abs(X_mixed - LIMIT) < 0.01
print(f"Unequal energies {E_N}/{E_G} eV, n=4: T_peak={T_mixed:.2f} K, "
      f"X={X_mixed:.5f} (equal: {Xp4:.5f})")

# Vogel-Fulcher-Tammann rate with the same k and slope at the n = 3 peak
T_ZERO = 300.0
B = slope * (Tp3 - T_ZERO)**2
T_vft = T[T > T_ZERO + 1]
k_vft = K0 * np.exp(-E / (KB * Tp3)) * np.exp(
    B / (Tp3 - T_ZERO) - B / (T_vft - T_ZERO))
Tv, Xv, _ = find_peak(T_vft, -np.expm1(-(cumulative(k_vft, T_vft)/BETA)**n))
x_vft = B / (Tv - T_ZERO)
assert abs(Xv - (1 - np.exp(-1 + (1 - g_function(x_vft))/n))) < 2e-5
print(f"VFT, T0={T_ZERO:.0f} K, B={B:.0f} K: T_peak={Tv:.2f} K, "
      f"B/(T-T0)={x_vft:.2f}, X={Xv:.5f}")

# Gaussian spread of local crystallization temperature
nodes, weights = np.polynomial.hermite_e.hermegauss(31)
weights = weights / weights.sum()
X_single = -np.expm1(-theta**n)
for sigma in (0.25, 1.0, 2.0):
    X_mean = sum(w * np.interp(T - sigma * s, T, X_single)
                 for s, w in zip(nodes, weights))
    T_s, X_s, _ = find_peak(T, X_mean)
    predicted = (n * slope * sigma)**2 / (2 * np.e)
    if sigma == 0.25:
        assert abs((Xp3 - X_s) / predicted - 1) < 0.15
    assert 0.5 < X_s < Xp3
    print(f"Spread sigma={sigma} K: T_peak={T_s:.2f} K, X={X_s:.4f}, "
          f"drop={Xp3-X_s:.5f}, small-sigma formula={predicted:.5f}")

print("OK")
```

It prints:

```
E = 2.3 eV, k0 = 2.0e+25 1/s, beta = 10 K/min
Limit 1 - 1/e = 0.63212
Half-height width constant = 2.4464
n=1: T_peak=430.58 K (157.43 C), x=61.99, 1-g=0.03080
   X_peak direct=0.62061, leading formula=0.62025; width direct=16.62 K, formula=16.99 K
n=1.5: T_peak=430.69 K (157.54 C), x=61.97, 1-g=0.03080
   X_peak direct=0.62449, leading formula=0.62421; width direct=11.06 K, formula=11.33 K
n=2: T_peak=430.73 K (157.58 C), x=61.96, 1-g=0.03081
   X_peak direct=0.62641, leading formula=0.62618; width direct=8.27 K, formula=8.50 K
n=3: T_peak=430.76 K (157.61 C), x=61.96, 1-g=0.03081
   X_peak direct=0.62832, leading formula=0.62816; width direct=5.51 K, formula=5.67 K
n=4: T_peak=430.77 K (157.62 C), x=61.96, 1-g=0.03081
   X_peak direct=0.62927, leading formula=0.62915; width direct=4.13 K, formula=4.25 K
Isothermal peak, n=1.5: X = 0.2835
Isothermal peak, n=2: X = 0.3935
Isothermal peak, n=3: X = 0.4866
Isothermal peak, n=4: X = 0.5276
Sweep n=2, E=0.5 eV: x=13.41, X_peak=0.60876, deficit/leading term=0.851
Sweep n=2, E=1.0 eV: x=26.94, X_peak=0.61958, deficit/leading term=0.918
Sweep n=2, E=2.0 eV: x=53.95, X_peak=0.62560, deficit/leading term=0.957
Sweep n=2, E=4.0 eV: x=107.94, X_peak=0.62879, deficit/leading term=0.978
n=3: d ln k/dT at peak = 0.1438 1/K
theta(300 K)/theta(T_peak) = 9.1e-13
Lag 1.0 s: true X = 0.6545, partial area = 0.6273
Lag 2.0 s: true X = 0.6784, partial area = 0.6243
Lag 2.0 s + adiabatic rise 1.5 K: true X = 0.6784, area = 0.6239, excess T = 0.082 K
Unequal energies 3.2/2.0 eV, n=4: T_peak=431.59 K, X=0.62927 (equal: 0.62927)
VFT, T0=300 K, B=2460 K: T_peak=431.13 K, B/(T-T0)=18.76, X=0.62060
Spread sigma=0.25 K: T_peak=430.75 K, X=0.6261, drop=0.00218, small-sigma formula=0.00214
Spread sigma=1.0 K: T_peak=430.58 K, X=0.6002, drop=0.02811, small-sigma formula=0.03425
Spread sigma=2.0 K: T_peak=430.29 K, X=0.5599, drop=0.06845, small-sigma formula=0.13700
OK
```
